# Adiabatic and isothermal inverse susceptibilities of a Landau ferroelectric: verification in Python

```python
"""Adiabatic against isothermal inverse susceptibility of a Landau ferroelectric.

Result under test:  1/chi_S - 1/chi_T = T a0^2 P^2 / c_P
and its vanishing in the paraelectric phase at zero field (P = 0).

f(P,T) = f0(T) + a0 (T-T0) P^2/2 + b P^4/4 + g P^6/6   free energy density
E = df/dP at constant T (field),  s = -df/dT at constant P (entropy density)
chi_T, chi_S = dP/dE at constant temperature, at constant entropy
c_P, c_E = heat capacity per volume at constant polarization, constant field
f0 is the free energy of Einstein oscillators.
Units: P in uC/cm2, E in MV/cm, T in K, energy density in J/cm3;
1 MV/cm times 1 uC/cm2 equals 1 J/cm3, so no conversion factors appear.
"""
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp

mp.mp.dps = 30
STEP = mp.mpf("1e-7")
EPS0 = epsilon_0 * 1e10          # uC/cm2 per MV/cm

# Rough typical inputs for a ferroelectric hafnium zirconium oxide film
T_ROOM, T_TRANS, T_HOT, T_USE = 300.0, 700.0, 800.0, 358.0
P_ROOM, PERMITTIVITY = 20.0, 30.0
C_LIMIT, THETA = 3.6, 500.0      # J/(cm3 K), K
BIAS, BREAKDOWN = 1.0, 4.0       # MV/cm
THICK_NM = 10.0


def lattice_heat_capacity(T):
    x = THETA / float(T)
    return C_LIMIT * x**2 * np.exp(x) / np.expm1(x)**2


class LandauFilm:
    """Everything here follows from the free energy by differentiation."""

    def __init__(self, a0, T0, quartic, sextic=0.0):
        self.a0, self.T0, self.sextic = a0, T0, sextic
        self.quartic = quartic if callable(quartic) else (lambda T: quartic)

    def free_energy(self, P, T):
        lattice = C_LIMIT * T * mp.log(1 - mp.exp(-THETA / T))
        return (lattice + self.a0 * (T - self.T0) * P**2 / 2
                + self.quartic(T) * P**4 / 4 + self.sextic * P**6 / 6)

    def field(self, P, T):
        return mp.diff(lambda p: self.free_energy(p, T), P)

    def entropy(self, P, T):
        return -mp.diff(lambda t: self.free_energy(P, t), T)

    def polarization(self, E, T, guess):
        guess = mp.mpf(guess)
        return mp.findroot(lambda p: self.field(p, T) - E,
                           (guess * 0.99, guess * 1.01))

    def adiabat_temperature(self, P_new, P, T):
        s_start = self.entropy(P, T)
        return mp.findroot(lambda t: self.entropy(P_new, t) - s_start,
                           (T, T + mp.mpf("0.01")))

    def inverse_isothermal(self, P, T):
        return (self.field(P + STEP, T) - self.field(P - STEP, T)) / (2 * STEP)

    def inverse_adiabatic(self, P, T):
        up = self.field(P + STEP, self.adiabat_temperature(P + STEP, P, T))
        down = self.field(P - STEP, self.adiabat_temperature(P - STEP, P, T))
        return (up - down) / (2 * STEP)

    def difference(self, P, T):
        return self.inverse_adiabatic(P, T) - self.inverse_isothermal(P, T)

    def heat_capacity_P(self, P, T):
        return T * (self.entropy(P, T + STEP)
                    - self.entropy(P, T - STEP)) / (2 * STEP)

    def heat_capacity_E(self, P, T):
        E = self.field(P, T)
        s = [self.entropy(self.polarization(E, t, P), t)
             for t in (T + STEP, T - STEP)]
        return T * (s[0] - s[1]) / (2 * STEP)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {float(value):{fmt}} {unit}".rstrip())


# Coefficients of the continuous-transition model from the inputs
inv_target = 1 / (EPS0 * (PERMITTIVITY - 1))
a0 = inv_target / (2 * (T_TRANS - T_ROOM))
b = a0 * (T_TRANS - T_ROOM) / P_ROOM**2
film = LandauFilm(a0, T_TRANS, b)
T_room, T_hot, T_use = mp.mpf(T_ROOM), mp.mpf(T_HOT), mp.mpf(T_USE)


def landau_difference(P, T, slope=a0):
    return T * slope**2 * P**2 / lattice_heat_capacity(T)


# Polar phase at zero field
Ps = film.polarization(0, T_room, P_ROOM)
inv_T = film.inverse_isothermal(Ps, T_room)
inv_S = film.inverse_adiabatic(Ps, T_room)
delta = inv_S - inv_T
c_P = film.heat_capacity_P(Ps, T_room)
c_E = film.heat_capacity_E(Ps, T_room)
assert close(Ps, P_ROOM, 1e-10) and close(inv_T, inv_target, 1e-10)
assert close(c_P, lattice_heat_capacity(T_ROOM), 1e-9)
assert close(delta, landau_difference(Ps, T_room), 1e-8)
assert close(inv_S / inv_T, c_E / c_P, 1e-9)
dT_dP = (film.adiabat_temperature(Ps + STEP, Ps, T_room)
         - film.adiabat_temperature(Ps - STEP, Ps, T_room)) / (2 * STEP)
assert close(dT_dP, T_room * a0 * Ps / c_P, 1e-8)
pyro = (film.polarization(0, T_room + STEP, Ps)
        - film.polarization(0, T_room - STEP, Ps)) / (2 * STEP)
assert close(pyro, -a0 * Ps / inv_T, 1e-8)

# Intrinsic coercive field: extremum of the unstable part of E(P)
grid = np.linspace(0, P_ROOM, 20001)
coercive = np.max(-(a0 * (T_ROOM - T_TRANS) * grid + b * grid**3))
assert close(coercive, 2 / (3 * np.sqrt(3)) * a0 * (T_TRANS - T_ROOM)
             * P_ROOM, 1e-6)

# Paraelectric phase: zero field, strong bias, weak bias
zero = mp.mpf(0)
inv_para = film.inverse_isothermal(zero, T_hot)
delta_para = film.difference(zero, T_hot)
assert close(inv_para, a0 * (T_HOT - T_TRANS), 1e-9)
assert abs(delta_para) < 1e-15
P_bias = film.polarization(BIAS, T_hot, 10)
inv_bias = film.inverse_isothermal(P_bias, T_hot)
delta_bias = film.difference(P_bias, T_hot)
assert close(delta_bias, landau_difference(P_bias, T_hot), 1e-8)
weak = mp.mpf("0.001")
P_weak = film.polarization(weak, T_hot, weak / inv_para)
weak_law = T_hot * weak**2 / (lattice_heat_capacity(T_HOT)
                              * (T_hot - T_TRANS)**2)
# The weak-bias law drops terms of relative order b P^2 / (a0 (T-T0))
assert close(film.difference(P_weak, T_hot), weak_law, 1e-4)

# Just below the continuous transition
T_near = mp.mpf(T_TRANS) - mp.mpf("0.01")
P_near = film.polarization(0, T_near, mp.sqrt(a0 * 0.01 / b))
delta_near = film.difference(P_near, T_near)
fraction_near = delta_near / film.inverse_isothermal(P_near, T_near)
assert close(fraction_near, T_near * a0**2
             / (2 * b * lattice_heat_capacity(T_near)), 1e-6)
assert delta_near < delta / 1000

# Temperature-dependent quartic term: general law holds, short one fails
general = LandauFilm(a0, T_TRANS, lambda T: b * (
    1 + 2e-4 * (T - 300) + 1e-6 * (T - 300)**2))
P_gen = general.polarization(0, T_use, 18)
E_slope = (general.field(P_gen, T_use + STEP)
           - general.field(P_gen, T_use - STEP)) / (2 * STEP)
delta_gen = general.difference(P_gen, T_use)
assert close(delta_gen, T_use * E_slope**2
             / general.heat_capacity_P(P_gen, T_use), 1e-8)
assert not close(delta_gen, landau_difference(P_gen, T_use), 0.01)
assert abs(general.difference(zero, T_hot)) < 1e-15

# First-order model with equal polarization, permittivity and transition
ratio = 0.5                      # -b / (g P_room^2), chosen
gP4 = inv_target / (4 - 2 * ratio)
g_first = gP4 / P_ROOM**4
b_first = -ratio * gP4 / P_ROOM**2
a_first = (3 * ratio**2 / 16 + 1 - ratio) * gP4 / (T_TRANS - T_ROOM)
T0_first = T_TRANS - 3 * ratio**2 / 16 * gP4 / a_first
first = LandauFilm(a_first, T0_first, b_first, g_first)
T_c = mp.mpf(T_TRANS)
P_jump = first.polarization(0, T_c, P_ROOM * np.sqrt(0.75 * ratio))
assert abs(first.free_energy(P_jump, T_c)
           - first.free_energy(zero, T_c)) < 1e-11
P_first = first.polarization(0, T_room, P_ROOM)
assert close(P_first, P_ROOM, 1e-10)
assert close(first.inverse_isothermal(P_first, T_room), inv_target, 1e-9)
delta_first = first.difference(P_first, T_room)
delta_jump = first.difference(P_jump, T_c)
assert close(delta_first, landau_difference(P_first, T_room, a_first), 1e-8)
assert close(delta_jump, landau_difference(P_jump, T_c, a_first), 1e-8)
assert abs(first.difference(zero, T_c)) < 1e-15

# Heat loss through both faces to electrodes held at fixed temperature:
# slowest thermal mode of the film
conductivity = 0.01              # W/(cm K), rough
boundary = 1e-4                  # cm2 K/W per face, rough
thick = THICK_NM * 1e-7          # cm
cells = 200
width = thick / cells
link = conductivity / width
edge = 1 / (boundary + width / (2 * conductivity))
matrix = (np.diag(np.full(cells, 2 * link))
          - np.diag(np.full(cells - 1, link), 1)
          - np.diag(np.full(cells - 1, link), -1))
matrix[0, 0] = matrix[-1, -1] = link + edge
heat_cap = float(c_P)
tau = heat_cap * width / np.linalg.eigvalsh(matrix)[0]
tau_face = heat_cap * thick * boundary / 2
tau_inside = heat_cap * thick**2 / (np.pi**2 * conductivity)
# Adding the two times is an estimate, good to a few per cent
assert close(tau_face + tau_inside, tau, 0.05)
crossover = 1 / (2 * np.pi * tau)


def adiabatic_share(frequency):
    x = 2 * np.pi * frequency * tau
    return x**2 / (1 + x**2)


# Nonlinear heat balance under a small oscillating polarization
swing = 0.02
for x in (0.5, 1.0, 3.0):
    def heating(t, y):
        P = P_ROOM + swing * np.sin(x * t)
        rate = swing * x * np.cos(x * t)
        return [y[0] * a0 * P * rate / lattice_heat_capacity(y[0])
                - (y[0] - T_ROOM)]
    period = 2 * np.pi / x
    times = 30 + period * np.arange(400) / 400
    run = solve_ivp(heating, (0, 30 + period), [T_ROOM], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-11, max_step=0.2)
    P_t = P_ROOM + swing * np.sin(x * times)
    E_t = a0 * (run.y[0] - T_TRANS) * P_t + b * P_t**3
    in_phase = 2 * np.mean(E_t * np.sin(x * times)) / swing
    lagging = 2 * np.mean(E_t * np.cos(x * times)) / swing
    size = float(delta)
    assert abs(in_phase - float(inv_T)
               - size * x**2 / (1 + x**2)) < 2e-3 * size
    assert abs(lagging - size * x / (1 + x**2)) < 2e-3 * size

# Incomplete screening: effective gap shared by both electrodes
gap_nm = 0.02                    # nm, rough
k_dep = gap_nm / (EPS0 * (THICK_NM + gap_nm))
P_dep = mp.findroot(lambda p: film.field(p, T_room) + k_dep * p, (18, 19))
delta_dep = film.difference(P_dep, T_room)
assert close(delta_dep / delta, 1 - k_dep / (a0 * (T_TRANS - T_ROOM)), 1e-7)

# One clamped strain component: eliminate its stress from an
# electrostrictive free energy
p, t, t0, a, q, al, comp, stress, strain = sp.symbols(
    "p t t0 a q al comp stress strain")
gibbs = (a * (t - t0) * p**2 / 2 - q * stress * p**2
         - al * (t - t0) * stress - comp * stress**2 / 2)
solved = sp.solve(sp.Eq(strain, -sp.diff(gibbs, stress)), stress)[0]
clamped_field = sp.diff(gibbs, p).subs(stress, solved)
extra = sp.diff(clamped_field, t) - a * p
assert sp.simplify(extra - 2 * q * al * p / comp) == 0
electrostriction, expansion, modulus = 0.03, 6e-6, 2e11   # SI, rough
slope_shift = 2 * electrostriction * expansion * modulus / 1e10
clamp_change = (1 + slope_shift / a0)**2 - 1

# Temperature of use and leakage heating
P_use = film.polarization(0, T_use, 18)
delta_use = film.difference(P_use, T_use)
assert close(delta_use, landau_difference(P_use, T_use), 1e-8)
leakage = 1.0                    # A/cm2, generous allowance
leak_heating = leakage * BIAS * 1e6 * tau / heat_cap

INV = "MV cm/uC"
show("Input polarization at 300 K", P_ROOM, "uC/cm2")
show("Input isothermal relative permittivity", PERMITTIVITY)
show("Input transition temperature", T_TRANS, "K")
show("Input high-T lattice heat capacity", C_LIMIT, "J/(cm3 K)")
show("Input Einstein temperature", THETA, "K")
show("Vacuum permittivity", EPS0, "uC/cm2 per MV/cm")
show("a0", a0, "MV cm/(uC K)")
show("b", b, "MV cm5/uC3")
show("Intrinsic coercive field, 300 K", coercive, "MV/cm")
show("c_P, 300 K", c_P, "J/(cm3 K)")
show("c_E, 300 K", c_E, "J/(cm3 K)")
show("1/chi_T, 300 K", inv_T, INV, ".5f")
show("1/chi_S, 300 K", inv_S, INV, ".5f")
show("Difference, 300 K", delta, INV, ".5f")
show("Difference / (1/chi_T), 300 K", 100 * delta / inv_T, "%", ".3f")
show("Adiabatic relative permittivity", 1 + 1 / (EPS0 * inv_S), "", ".2f")
show("dT/dP at constant entropy", dT_dP, "K per uC/cm2")
show("dT/dE at constant entropy", dT_dP / inv_S, "K per MV/cm")
show("dP/dT at zero field", pyro, "uC/(cm2 K)")
show("1/chi_T, 800 K, zero field", inv_para, INV, ".5f")
show("Difference, 800 K, zero field (residue)", delta_para, INV, ".0e")
show("Bias field at 800 K", BIAS, "MV/cm")
show("c_P, 800 K", lattice_heat_capacity(T_HOT), "J/(cm3 K)")
show("Polarization, 800 K, biased", P_bias, "uC/cm2")
show("1/chi_T, 800 K, biased", inv_bias, INV, ".5f")
show("Difference, 800 K, biased", delta_bias, INV, ".5f")
show("Difference, 0.01 K below T0", delta_near, INV, ".2e")
show("Fractional difference there", 100 * fraction_near, "%", ".3f")
show("First-order model: a0", a_first, "MV cm/(uC K)")
show("First-order model: b", b_first, "MV cm5/uC3")
show("First-order model: g", g_first, "MV cm9/uC5")
show("First-order model: T0", T0_first, "K")
show("First-order model: difference, 300 K", delta_first, INV, ".5f")
show("First-order model: P at 700 K", P_jump, "uC/cm2")
show("First-order model: jump at 700 K", delta_jump, INV, ".5f")
show("Film thickness", THICK_NM, "nm")
show("Input thermal conductivity", conductivity, "W/(cm K)")
show("Input boundary resistance per face", boundary, "cm2 K/W")
show("Interface cooling time", tau_face * 1e12, "ps")
show("Internal diffusion time", tau_inside * 1e12, "ps")
show("Slowest thermal mode", tau * 1e12, "ps")
show("Isothermal-adiabatic crossover, ideal heat baths", crossover / 1e9, "GHz")
show("Adiabatic share at 1 MHz, ideal heat baths", adiabatic_share(1e6), "", ".2e")
show("Adiabatic share at 10 GHz", adiabatic_share(1e10))
show("Input effective screening gap", gap_nm, "nm")
show("Screening: change of difference", 100 * (delta_dep / delta - 1), "%")
show("Input electrostriction (magnitude)", electrostriction, "m4/C2")
show("Input thermal expansion", expansion, "1/K")
show("Input elastic modulus", modulus / 1e9, "GPa")
show("One strain clamped: size of change of difference", 100 * clamp_change, "%")
show("Polarization, 358 K", P_use, "uC/cm2")
show("Difference, 358 K", delta_use, INV, ".5f")
show("Input rough breakdown field, room temperature", BREAKDOWN, "MV/cm")
show("Bias / room-temperature breakdown field", BIAS / BREAKDOWN)
show("Input leakage allowance", leakage, "A/cm2")
show("Leakage heating above the electrodes", leak_heating, "K", ".1e")
print("ALL CHECKS PASSED")
```

Printed output:

```
Input polarization at 300 K: 20 uC/cm2
Input isothermal relative permittivity: 30
Input transition temperature: 700 K
Input high-T lattice heat capacity: 3.6 J/(cm3 K)
Input Einstein temperature: 500 K
Vacuum permittivity: 0.08854 uC/cm2 per MV/cm
a0: 0.0004868 MV cm/(uC K)
b: 0.0004868 MV cm5/uC3
Intrinsic coercive field, 300 K: 1.499 MV/cm
c_P, 300 K: 2.871 J/(cm3 K)
c_E, 300 K: 2.944 J/(cm3 K)
1/chi_T, 300 K: 0.38945 MV cm/uC
1/chi_S, 300 K: 0.39936 MV cm/uC
Difference, 300 K: 0.00991 MV cm/uC
Difference / (1/chi_T), 300 K: 2.544 %
Adiabatic relative permittivity: 29.28
dT/dP at constant entropy: 1.017 K per uC/cm2
dT/dE at constant entropy: 2.548 K per MV/cm
dP/dT at zero field: -0.025 uC/(cm2 K)
1/chi_T, 800 K, zero field: 0.04868 MV cm/uC
Difference, 800 K, zero field (residue): 3e-19 MV cm/uC
Bias field at 800 K: 1 MV/cm
c_P, 800 K: 3.485 J/(cm3 K)
Polarization, 800 K, biased: 10.13 uC/cm2
1/chi_T, 800 K, biased: 0.19867 MV cm/uC
Difference, 800 K, biased: 0.00559 MV cm/uC
Difference, 0.01 K below T0: 4.81e-07 MV cm/uC
Fractional difference there: 4.938 %
First-order model: a0: 0.0001775 MV cm/(uC K)
First-order model: b: -0.0001623 MV cm5/uC3
First-order model: g: 8.114e-07 MV cm9/uC5
First-order model: T0: 665.7 K
First-order model: difference, 300 K: 0.00132 MV cm/uC
First-order model: P at 700 K: 12.25 uC/cm2
First-order model: jump at 700 K: 0.00096 MV cm/uC
Film thickness: 10 nm
Input thermal conductivity: 0.01 W/(cm K)
Input boundary resistance per face: 0.0001 cm2 K/W
Interface cooling time: 143.5 ps
Internal diffusion time: 29.09 ps
Slowest thermal mode: 168.2 ps
Isothermal-adiabatic crossover, ideal heat baths: 0.9464 GHz
Adiabatic share at 1 MHz, ideal heat baths: 1.12e-06
Adiabatic share at 10 GHz: 0.9911
Input effective screening gap: 0.02 nm
Screening: change of difference: -11.58 %
Input electrostriction (magnitude): 0.03 m4/C2
Input thermal expansion: 6e-06 1/K
Input elastic modulus: 200 GPa
One strain clamped: size of change of difference: 2.98 %
Polarization, 358 K: 18.49 uC/cm2
Difference, 358 K: 0.00946 MV cm/uC
Input rough breakdown field, room temperature: 4 MV/cm
Bias / room-temperature breakdown field: 0.25
Input leakage allowance: 1 A/cm2
Leakage heating above the electrodes: 5.9e-05 K
ALL CHECKS PASSED
```
